# Why Quantization Raises MOS Threshold: Subband Energy Weighed Against State Counting: a numerical check

```python
"""Threshold shift of a MOS inversion layer caused by quantization.

Result under test, at equal inversion sheet density:
    extra bending = kT ln(Z_cl / Z_q)
    Z_q  = sum_j exp(-E_j/kT), E_j = levels of a triangular well
    Z_cl = (kT/F) / lambda_z,  lambda_z = thermal wavelength along z
    gate shift = (1 + C_d/C_ox) * extra bending
F is the surface field, C_d and C_ox are depletion and oxide capacitances.
Lengths are in m, fields in V/m, energies in eV (so potential energy = F*z).
Material parameters are rough typical values for 4H-SiC, (0001) face.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

q, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
nm = 1e-9
temperature = 300.0
valleys = 3
mass_x, mass_y, mass_z = 0.58, 0.31, 0.33
eps_r, eps_ox_r = 10.0, 3.9
acceptors = 1e23
bulk_gap_to_fermi = 3.0
threshold_density = 1e14
oxide_thickness = 50 * nm
eps_s = eps_r * eps0
C_ox = eps_ox_r * eps0 / oxide_thickness

# Airy zeros: computed first, then the large-index expansion
first_zeros = -ai_zeros(50)[0]
index = np.arange(51, 4001)
t_large = 3 * np.pi * (4 * index - 1) / 8
zeros = np.concatenate([first_zeros,
                        t_large**(2 / 3) * (1 + 5 / (48 * t_large**2))])


def thermal_energy(T):
    return const.k * T / q


def subband_states(T, g=valleys, mx=mass_x, my=mass_y):
    return g * np.sqrt(mx * my) * m0 * const.k * T / (np.pi * hbar**2)


def thermal_wavelength(T, mz=mass_z):
    return const.h / np.sqrt(2 * np.pi * mz * m0 * const.k * T)


def airy_energy(F, mz=mass_z):
    return (hbar**2 * q**2 * F**2 / (2 * mz * m0))**(1 / 3) / q


def z_quantum(F, T, mz=mass_z):
    return np.exp(-zeros * airy_energy(F, mz) / thermal_energy(T)).sum()


def z_classical(F, T, mz=mass_z):
    return thermal_energy(T) / F / thermal_wavelength(T, mz)


def surface_field(psi, NA):
    return np.sqrt(2 * q * NA * psi / eps_s)


def threshold_bending(z_function, T=temperature, NA=acceptors):
    def mismatch(psi):
        layer = subband_states(T) * z_function(surface_field(psi, NA), T)
        return (psi - bulk_gap_to_fermi
                + thermal_energy(T) * np.log(layer / threshold_density))
    return brentq(mismatch, 0.5 * bulk_gap_to_fermi,
                  1.5 * bulk_gap_to_fermi, xtol=1e-13)


def gate_voltage(psi):
    """Gate voltage above flat band at the threshold density."""
    depletion = np.sqrt(2 * eps_s * q * acceptors * psi)
    return psi + (depletion + q * threshold_density) / C_ox


def levels(potential, step, face_masses, count=12, vectors=False):
    """Finite-difference levels; masses are given on the cell faces."""
    hop = hbar**2 / (2 * face_masses * m0 * step**2 * q)
    return eigh_tridiagonal(hop[:-1] + hop[1:] + potential, -hop[1:-1],
                            eigvals_only=not vectors, select='i',
                            select_range=(0, count - 1))


kT = thermal_energy(temperature)
N_par = subband_states(temperature)
lam = thermal_wavelength(temperature)

# Derived formula for the example
psi_cl = threshold_bending(z_classical)
psi_q = threshold_bending(z_quantum)
shift = psi_q - psi_cl
F = surface_field(psi_cl, acceptors)
Zc, Zq = z_classical(F, temperature), z_quantum(F, temperature)
E0 = airy_energy(F)
a = E0 / kT
E1, E2 = zeros[:2] * E0
counting_term = kT * np.log(Zc)
excited_term = -kT * np.log(Zq * np.exp(E1 / kT))
shift_fixed = kT * np.log(Zc / Zq)
shift_feedback = shift_fixed / (1 - E1 / (3 * psi_cl))
width = np.sqrt(2 * eps_s * psi_cl / (q * acceptors))
C_d = eps_s / width
gate_shift = gate_voltage(psi_q) - gate_voltage(psi_cl)
gate_linear = (1 + C_d / C_ox) * shift

# Test: two-dimensional state count by an explicit sum over plane waves
box = 100 * nm
k = 2 * np.pi * np.arange(-150, 151) / box
kinetic = hbar**2 / (2 * m0 * q) * (k[:, None]**2 / mass_x
                                    + k[None, :]**2 / mass_y)
occupation = 1 / (1 + np.exp(np.minimum(kinetic / kT - 1.0, 600)))
counted = 2 * valleys * occupation.sum() / box**2
assert abs(counted / (N_par * np.log1p(np.e)) - 1) < 1e-6

# Test: classical phase-space integral, done in momentum and position
k_scale = np.sqrt(2 * mass_z * m0 * const.k * temperature) / hbar
k_part = quad(lambda s: np.exp(-s * s), -10, 10)[0] * k_scale / (2 * np.pi)
z_line = np.linspace(0, 45 * kT / F, 8001)
z_part = simpson(np.exp(-F * z_line / kT), x=z_line)
Zc_numeric = k_part * z_part
assert abs(Zc_numeric / Zc - 1) < 1e-6
assert abs(a**-1.5 / (2 * np.sqrt(np.pi)) / Zc - 1) < 1e-10

# Test: levels, mean distance and bending from diagonalization
step = 0.025 * nm
z = step * np.arange(1, 1200)
faces = np.full(len(z) + 1, mass_z)
E_fd, states = levels(F * z, step, faces, vectors=True)
assert np.allclose(E_fd[:5], zeros[:5] * E0, rtol=3e-4)
z_mean_q = (states[:, 0]**2 * z).sum()
assert abs(z_mean_q / (2 * E1 / (3 * F)) - 1) < 1e-3
Zq_fd = np.exp(-E_fd / kT).sum()
assert abs(kT * np.log(Zc_numeric / Zq_fd) - shift_fixed) < 1e-4
assert abs(shift_feedback - shift) < 5e-5
assert abs(gate_linear / gate_shift - 1) < 0.01

# Test: the chain of inequalities that makes the shift positive
excess = 2 / 3 * first_zeros[:30]**1.5 - np.pi * (np.arange(1, 31) - 0.25)
assert np.all(excess > 0) and np.all(np.diff(excess) < 0)
for trial in (0.3, 1.0, 2.0, 5.0):
    def smooth(x):
        return np.exp(-trial * (1.5 * np.pi * x)**(2 / 3))
    upper = (60 / trial)**1.5 / (1.5 * np.pi)
    inner = quad(smooth, 0, 0.25)[0]
    outer = quad(smooth, 0.25, upper, limit=300)[0]
    whole = trial**-1.5 / (2 * np.sqrt(np.pi))
    shifted_sum = smooth(np.arange(1, 4001) - 0.25).sum()
    assert np.exp(-trial * zeros).sum() < shifted_sum < outer < whole
    assert abs((inner + outer) / whole - 1) < 1e-5

# Test: approach to the classical limit
a_small = 0.05
Zc_small = a_small**-1.5 / (2 * np.sqrt(np.pi))
Zq_small = np.exp(-a_small * zeros).sum()
lost_states = Zc_small - Zq_small
assert abs(lost_states - 0.25) < 0.01
assert abs(np.log(Zc_small / Zq_small) * 4 * Zc_small - 1) < 0.05

# Test: curved depletion well with Fermi filling, both calculations.
# The classical density integrates the filled in-plane states over position
# and normal momentum, so it holds for any position of the Fermi level.
scaled_k = np.linspace(-7, 7, 141)
k_weight = (scaled_k[1] - scaled_k[0]) * k_scale / (2 * np.pi)


def reference_density(psi, quantum):
    W = np.sqrt(2 * eps_s * psi / (q * acceptors))
    field = q * acceptors * W / eps_s
    fermi = psi - bulk_gap_to_fermi
    if quantum:
        E = levels(field * (z - z**2 / (2 * W)), step, faces)
        return N_par * np.log1p(np.exp((fermi - E) / kT)).sum()
    x = np.linspace(0, 45 * kT / field, 2001)
    arg = (fermi - field * (x - x**2 / (2 * W))) / kT
    filled = np.log1p(np.exp(arg[:, None] - scaled_k[None, :]**2))
    return N_par * simpson(filled.sum(axis=1) * k_weight, x=x)


def reference_bending(quantum):
    return brentq(lambda p: np.log(reference_density(p, quantum)
                                   / threshold_density),
                  psi_cl - 0.05, psi_cl + 0.15, xtol=1e-9)


ref_cl, ref_q = reference_bending(False), reference_bending(True)
ref_shift = ref_q - ref_cl
ref_gate = gate_voltage(ref_q) - gate_voltage(ref_cl)
assert abs(ref_shift / shift - 1) < 0.03
assert abs(ref_gate / gate_linear - 1) < 0.03

# Size of neglected effects: wave function entering the oxide
barrier, mass_ox = 2.7, 0.4
fine = 0.02 * nm
oxide_cells = 75
centres = (np.arange(1500 + oxide_cells) + 0.5 - oxide_cells) * fine
cell_mass = np.where(centres < 0, mass_ox, mass_z)
face_mass = np.concatenate([[mass_ox], (cell_mass[1:] + cell_mass[:-1]) / 2,
                            [mass_z]])
E_open = levels(np.where(centres < 0, barrier, F * centres), fine, face_mass)
open_change = kT * np.log(Zq / np.exp(-E_open / kT).sum())
decay = np.sqrt(2 * mass_ox * m0 * (barrier - E1) * q) / hbar
entry_length = mass_ox / (mass_z * decay)
assert abs((E1 - E_open[0]) / (F * entry_length) - 1) < 0.10

# Image force, included in both the classical and quantum calculations
image = (q * (eps_r - eps_ox_r)
         / (16 * np.pi * eps0 * eps_r * (eps_r + eps_ox_r)))
E_image = levels(F * z + image / z, step, faces)
zi = z_line[1:]
Zc_image = simpson(np.exp(-(F * zi + image / zi) / kT), x=zi) / lam
image_change = (kT * np.log(Zc_image / np.exp(-E_image / kT).sum())
                - shift_fixed)

# A second conduction band above the first
band_offset, mz2 = 0.12, 0.7
weight = (subband_states(temperature, valleys, 0.8, 0.2) / N_par
          * np.exp(-band_offset / kT))
band_change = kT * np.log((Zc + weight * z_classical(F, temperature, mz2))
                          / (Zq + weight * z_quantum(F, temperature, mz2))
                          ) - shift_fixed

# Inversion charge, interface traps and a hot device
charge_potential = q * threshold_density * (z_mean_q - kT / F) / eps_s
trap_density = 1e16
trap_gate_shift = q * trap_density * shift / C_ox
hot = 450.0
hot_shift = threshold_bending(z_quantum, hot) - threshold_bending(
    z_classical, hot)

print("Inputs: rough typical 4H-SiC, (0001) face")
print(f"temperature = {temperature:.0f} K; kT = {kT*1e3:.2f} meV")
print(f"valleys = {valleys}; masses x, y, z = {mass_x}, {mass_y}, {mass_z} m0")
print(f"relative permittivity: semiconductor {eps_r}, oxide {eps_ox_r}")
print(f"acceptors = {acceptors/1e6:.1e} cm^-3")
print(f"bulk E_c - E_F = {bulk_gap_to_fermi:.2f} eV")
print(f"threshold sheet density = {threshold_density/1e4:.1e} cm^-2")
print(f"oxide thickness = {oxide_thickness/nm:.0f} nm")
print("Results at threshold")
print(f"classical bending = {psi_cl:.4f} V; quantum = {psi_q:.4f} V")
print(f"surface field F = {F/1e8:.4f} MV/cm")
print(f"depletion width = {width/nm:.1f} nm")
print(f"depletion sheet density = {acceptors*width/1e4:.3e} cm^-2")
print(f"N_parallel = {N_par/1e4:.3e} cm^-2")
print(f"N_th/N_parallel = {threshold_density/N_par:.2e}")
print(f"N_c = {N_par/lam/1e6:.3e} cm^-3; lambda_z = {lam/nm:.3f} nm")
print(f"classical thickness kT/eF = {kT/F/nm:.3f} nm")
print(f"quantum mean distance, lowest subband = {z_mean_q/nm:.3f} nm")
print(f"Airy energy = {E0*1e3:.2f} meV; ratio a = {a:.4f}")
print(f"Airy zeros 1, 2 = {zeros[0]:.4f}, {zeros[1]:.4f}")
print(f"E_1 = {E1*1e3:.2f} meV; E_2 = {E2*1e3:.2f} meV")
print(f"Z_cl = {Zc:.5f}; Z_q = {Zq:.5f}")
print(f"state-counting term = {counting_term*1e3:.2f} meV")
print(f"excited-subband term = {excited_term*1e3:.2f} meV")
print(f"extra bending at fixed field = {shift_fixed*1e3:.2f} mV")
print(f"with feedback formula = {shift_feedback*1e3:.2f} mV")
print(f"extra bending, own fields = {shift*1e3:.2f} mV = {shift:.5f} V")
print(f"C_d = {C_d*1e2:.4f} uF/cm2; C_ox = {C_ox*1e2:.4f} uF/cm2")
print(f"gate factor 1 + C_d/C_ox = {1+C_d/C_ox:.4f}")
print(f"gate shift = {gate_shift*1e3:.2f} mV = {gate_shift:.5f} V")
print(f"gate shift, linear formula = {gate_linear*1e3:.2f} mV")
print(f"curved well, Fermi filling: bending shift = {ref_shift*1e3:.2f} mV")
print(f"curved well, Fermi filling: gate shift = {ref_gate*1e3:.2f} mV")
print(f"counting term changes sign at a = {(4*np.pi)**(-1/3):.4f}")
print(f"Z_cl - Z_q at a = {a_small} is {lost_states:.4f}")
print("Doping trend: N_A (cm^-3), F (MV/cm), E_1 (meV), bending shift (mV)")
for NA in (1e22, 1e23, 1e24):
    p_cl = threshold_bending(z_classical, NA=NA)
    p_q = threshold_bending(z_quantum, NA=NA)
    field = surface_field(p_cl, NA)
    print(f"  {NA/1e6:.0e}  {field/1e8:.4f}  "
          f"{zeros[0]*airy_energy(field)*1e3:.2f}  {(p_q-p_cl)*1e3:.2f}")
print("Neglected effects: change of the bending shift unless stated")
print(f"oxide entry ({barrier} eV, {mass_ox} m0) = {open_change*1e3:.2f} mV")
print(f"oxide entry length = {entry_length/nm:.3f} nm")
print(f"image force = {image_change*1e3:.2f} mV")
print(f"second band {band_offset} eV higher = {band_change*1e3:.2f} mV")
print(f"potential from inversion charge = {charge_potential*1e3:.3f} mV")
print(f"assumed trap density = {trap_density/1e4:.0e} cm^-2 eV^-1")
print(f"added gate shift from traps = {trap_gate_shift*1e3:.1f} mV")
print(f"bending shift at {hot:.0f} K = {hot_shift*1e3:.2f} mV")
print(f"oxide field = {eps_r/eps_ox_r*F/1e8:.3f} MV/cm")
print("verified")
```

Printed output:

```
Inputs: rough typical 4H-SiC, (0001) face
temperature = 300 K; kT = 25.85 meV
valleys = 3; masses x, y, z = 0.58, 0.31, 0.33 m0
relative permittivity: semiconductor 10.0, oxide 3.9
acceptors = 1.0e+17 cm^-3
bulk E_c - E_F = 3.00 eV
threshold sheet density = 1.0e+10 cm^-2
oxide thickness = 50 nm
Results at threshold
classical bending = 2.8710 V; quantum = 2.9283 V
surface field F = 0.3223 MV/cm
depletion width = 178.1 nm
depletion sheet density = 1.781e+12 cm^-2
N_parallel = 1.374e+13 cm^-2
N_th/N_parallel = 7.28e-04
N_c = 1.834e+19 cm^-3; lambda_z = 7.491 nm
classical thickness kT/eF = 0.802 nm
quantum mean distance, lowest subband = 2.385 nm
Airy energy = 49.32 meV; ratio a = 1.9077
Airy zeros 1, 2 = 2.3381, 4.0879
E_1 = 115.31 meV; E_2 = 201.61 meV
Z_cl = 0.10706; Z_q = 0.01200
state-counting term = -57.76 meV
excited-subband term = -0.97 meV
extra bending at fixed field = 56.58 mV
with feedback formula = 57.35 mV
extra bending, own fields = 57.37 mV = 0.05737 V
C_d = 0.0497 uF/cm2; C_ox = 0.0691 uF/cm2
gate factor 1 + C_d/C_ox = 1.7197
gate shift = 98.45 mV = 0.09845 V
gate shift, linear formula = 98.66 mV
curved well, Fermi filling: bending shift = 56.79 mV
curved well, Fermi filling: gate shift = 97.46 mV
counting term changes sign at a = 0.4301
Z_cl - Z_q at a = 0.05 is 0.2487
Doping trend: N_A (cm^-3), F (MV/cm), E_1 (meV), bending shift (mV)
  1e+16  0.1014  53.34  18.73
  1e+17  0.3223  115.31  57.37
  1e+18  1.0246  249.29  166.29
Neglected effects: change of the bending shift unless stated
oxide entry (2.7 eV, 0.4 m0) = -7.38 mV
oxide entry length = 0.233 nm
image force = -19.32 mV
second band 0.12 eV higher = -0.31 mV
potential from inversion charge = 0.286 mV
assumed trap density = 1e+12 cm^-2 eV^-1
added gate shift from traps = 133.1 mV
bending shift at 450 K = 47.38 mV
oxide field = 0.827 MV/cm
verified
```
